**Spin–cyclotron coincidence in a tilted field, Si(001) inversion layer**

The program tests the condition cos θ = g m/2, where θ is the field tilt from the surface normal, m the in-plane mass in electron masses and g the g-factor. For m = 0.19 and g = 2 the angle is 79.05 degrees. It asserts that finite-difference Landau levels and a diagonalized spin matrix give this angle at 2, 10 and 25 T, and that the corresponding formula holds for valleys with unequal in-plane masses. It also asserts that the combined levels pair up at the coincidence and do not at 70 degrees. For a triangular well the thickness shift is about −0.05 degrees at 10 T, and its formula is compared with a diagonalization that couples subbands and Landau levels. A self-consistent Hartree potential at the same densities, which the program does not compute, gives about −0.12 degrees. The screened-exchange formula for the enhanced g is compared with a self-consistent calculation for two unequal Fermi discs; both give 2.575, which moves the angle to about 76 degrees within that model. The output also lists ħ/τ from the mobility, the thermal energy and the oxide field for a rough typical low-temperature transistor. The listed gaps to the next subband and to the other valleys, 26.7 and 24.7 meV, belong to the triangular well; the self-consistent potential gives about 14 meV for each.

## Check in Python

```python
"""Coincidence of spin and cyclotron splitting in a Si(001) inversion layer.

Result under test: in a field B tilted by theta from the surface normal,
the two splittings are equal when cos(theta) = g*m/2.
  m : in-plane electron mass (electron masses),  g : g-factor
Atomic units inside (hbar = e = m_e = 1, Bohr magneton = 1/2).
Also tested: the shift of the angle by finite layer thickness (triangular
well) and the enhancement of g by statically screened exchange.
"""
import numpy as np
from scipy.constants import physical_constants as pc, k as k_B, e as q_e
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

TESLA = 1 / pc["atomic unit of mag. flux density"][0]
MEV = 1e3 * pc["Hartree energy in eV"][0]          # hartree -> meV
NM = 1e9 * pc["atomic unit of length"][0]          # bohr -> nm
MVCM = 1e-8 * pc["atomic unit of electric field"][0]
PER_CM2 = (1e7 * NM * 1e-14) ** 2                  # cm^-2 -> bohr^-2

# Inputs; device values are rough typical ones for a good Si MOSFET
m, m_long, g = 0.19, 0.92, 2.0
B_tesla, temperature = 10.0, 1.5
density_cm2, depletion_cm2 = 1e12, 1e11
mobility_cm2, valley_mev = 15000.0, 0.2
eps_si, eps_ox = 11.7, 3.9
B = B_tesla * TESLA
PER_CM2 = (NM * 1e-7) ** 2                         # bohr^2 expressed in cm^2
density = density_cm2 * PER_CM2
depletion = depletion_cm2 * PER_CM2


def coincidence_angle(mass, g_factor):
    return np.degrees(np.arccos(g_factor * mass / 2))


def landau_grid(b_perp, mx, my, points):
    """Finite-difference Landau-gauge Hamiltonian: diagonal, off-diagonal."""
    x = np.linspace(-12, 12, points) / np.sqrt(b_perp)
    h = x[1] - x[0]
    diagonal = 1 / (mx * h**2) + (b_perp * x) ** 2 / (2 * my)
    return diagonal, np.full(points - 1, -1 / (2 * mx * h**2))


def cyclotron_gap(theta_deg, field, mx, my):
    d, o = landau_grid(field * np.cos(np.radians(theta_deg)), mx, my, 1501)
    levels = eigh_tridiagonal(d, o, eigvals_only=True, select="i",
                              select_range=(0, 1))
    return levels[1] - levels[0]


def spin_matrix(theta_deg, field):
    t = np.radians(theta_deg)
    return g / 4 * field * np.array([[np.cos(t), np.sin(t)],
                                     [np.sin(t), -np.cos(t)]])


def spin_gap(theta_deg, field):
    return np.ptp(np.linalg.eigvalsh(spin_matrix(theta_deg, field)))


def numerical_angle(field, mx, my):
    return brentq(lambda t: cyclotron_gap(t, field, mx, my) / field
                  - spin_gap(t, field) / field, 40, 86, xtol=1e-9)


# --- ideal thin layer: angle found from diagonalized Hamiltonians
theta0 = coincidence_angle(m, g)
found = [numerical_angle(b * TESLA, m, m) for b in (2.0, 10.0, 25.0)]
assert np.allclose(found, theta0, rtol=0, atol=2e-3)
theta_other = coincidence_angle(np.sqrt(m * m_long), g)
assert abs(numerical_angle(B, m, m_long) - theta_other) < 5e-3


def combined_levels(theta_deg):
    """Lowest five levels of orbital plus spin Hamiltonian, units of B."""
    d, o = landau_grid(B * np.cos(np.radians(theta_deg)), m, m, 401)
    orbital = np.diag(d) + np.diag(o, 1) + np.diag(o, -1)
    total = np.kron(orbital, np.eye(2)) + np.kron(
        np.eye(len(d)), spin_matrix(theta_deg, B))
    return eigh(total / B, eigvals_only=True, subset_by_index=(0, 4))


steps = np.diff(combined_levels(theta0))
assert steps[1] < 4e-3 * steps[0] and steps[3] < 4e-3 * steps[0]
assert abs(steps[2] / steps[0] - 1) < 5e-3
steps_70 = np.diff(combined_levels(70.0))
assert min(steps_70) > 0.2 * max(steps_70)         # no pairs at 70 degrees

splitting = spin_gap(theta0, B) * MEV
assert abs(splitting / (g * pc["Bohr magneton in eV/T"][0] * B_tesla * 1e3)
           - 1) < 1e-7
log_slope = (np.log(cyclotron_gap(theta0 - 0.05, B, m, m))
             - np.log(cyclotron_gap(theta0 + 0.05, B, m, m))) / 0.1
assert abs(log_slope / np.radians(np.tan(np.radians(theta0))) - 1) < 1e-3

# --- finite thickness: triangular well with the mean field in the layer
well_field = 4 * np.pi * (depletion + density / 2) / eps_si


def subbands(mz, count):
    length = (2 * mz * well_field) ** (-1 / 3)
    z = np.linspace(0, 22 * length, 2202)[1:-1]
    h = z[1] - z[0]
    energy, states = eigh_tridiagonal(
        1 / (mz * h**2) + well_field * z, np.full(len(z) - 1, -0.5 / mz / h**2),
        select="i", select_range=(0, count - 1))
    return z, energy, states


z, E_sub, psi = subbands(m_long, 10)
E_other = subbands(m, 2)[1][0]
z_mean = psi[:, 0] @ (z * psi[:, 0])
Z1 = psi.T @ ((z - z_mean)[:, None] * psi)
Z2 = psi.T @ (((z - z_mean) ** 2)[:, None] * psi)
S_sum = np.sum(Z1[1:, 0] ** 2 / (E_sub[1:] - E_sub[0]))
S_closed = E_sub[0] / (9 * well_field**2)
assert abs(S_sum / S_closed - 1) < 2e-3


def thick_gap(theta_deg, n_osc=16):
    """Lowest cyclotron gap with subbands and Landau levels coupled."""
    t = np.radians(theta_deg)
    b_perp, b_par = B * np.cos(t), B * np.sin(t)
    lower = np.diag(np.sqrt(np.arange(1, n_osc)), 1)
    pi_y = np.sqrt(b_perp / 2) * (lower + lower.T)
    H = np.kron(np.diag(b_perp / m * (np.arange(n_osc) + 0.5)), np.eye(10))
    H += np.kron(np.eye(n_osc), np.diag(E_sub) + b_par**2 / (2 * m) * Z2)
    H -= b_par / m * np.kron(pi_y, Z1)
    levels = np.linalg.eigvalsh(H)
    return levels[1] - levels[0]


def thickness_factor(theta_deg):
    b_par = B * np.sin(np.radians(theta_deg))
    return np.sqrt(1 - 2 * b_par**2 * S_closed / m)


theta_thick = brentq(lambda t: thick_gap(t) / B - g / 2, 70, 84, xtol=1e-9)
theta_thick_formula = brentq(
    lambda t: np.cos(np.radians(t)) * thickness_factor(t) - g * m / 2, 70, 84,
    xtol=1e-9)
shift_thick = theta_thick - theta0
assert shift_thick < 0
assert abs(shift_thick / (theta_thick_formula - theta0) - 1) < 0.03

# --- exchange enhancement of the spin splitting (mass held fixed)
kappa = (eps_si + eps_ox) / 2
k_fermi = np.sqrt(np.pi * density)                 # two spins, two valleys
E_fermi = k_fermi**2 / (2 * m)
q_screen = 4 * m / kappa
phi = (np.arange(2000) + 0.5) * 2 * np.pi / 2000


def screened(q):
    return 2 * np.pi / (kappa * (q + q_screen))


exchange = m / (2 * np.pi) * np.mean(
    screened(2 * k_fermi * np.abs(np.sin(phi / 2))))
g_enhanced = g / (1 - exchange)
node, weight = np.polynomial.legendre.leggauss(40)


def exchange_difference(delta):
    """Difference of exchange energies from Fermi discs of unequal radius."""
    k_hi = np.sqrt(k_fermi**2 + m * delta)
    k_lo = np.sqrt(k_fermi**2 - m * delta)

    def disc(radius):                              # split radially at k_lo
        edges, total = (0, k_lo, k_fermi, k_hi), 0.0
        for a, b in zip(edges[:-1], edges[1:]):
            if b > radius * (1 + 1e-12):
                break
            k = (a + b) / 2 + (b - a) / 2 * node
            q = np.sqrt(np.maximum(k[:, None]**2 + k_fermi**2
                        - 2 * k[:, None] * k_fermi * np.cos(phi), 0))
            total += (b - a) / 2 * np.sum(
                weight * k * np.mean(screened(q), axis=1)) / (2 * np.pi)
        return total
    return disc(k_hi) - disc(k_lo)


bare = g * B / 2
delta_full = brentq(lambda d: (d - bare - exchange_difference(d)) / bare,
                    0.5 * bare, 3 * bare)
assert abs(delta_full / bare / (g_enhanced / g) - 1) < 0.02
theta_exchange = coincidence_angle(m, g_enhanced)

# --- other neglected effects
B_perp_tesla = B_tesla * np.cos(np.radians(theta0))
omega_tau = mobility_cm2 * 1e-4 * B_perp_tesla
kT = k_B * temperature / q_e * 1e3
g_free = abs(pc["electron g factor"][0])
filling = 2 * np.pi * density / (B * np.cos(np.radians(theta0)))
oxide_field = 4 * np.pi * (density + depletion) / eps_ox
assert E_fermi < min(E_sub[1], E_other) - E_sub[0]  # one ladder occupied

print(f"in-plane mass {m:.2f} m_e, normal mass {m_long:.2f} m_e, g = {g:.1f}")
print(f"total field {B_tesla:.1f} T, temperature {temperature:.1f} K")
print(f"electron density {density_cm2:.1e} cm^-2")
print(f"depletion charge density {depletion_cm2:.1e} cm^-2")
print(f"mobility {mobility_cm2:.0f} cm2/Vs")
print(f"relative permittivity Si {eps_si:.1f}, SiO2 {eps_ox:.1f}")
print(f"cos(theta) at coincidence = {g * m / 2:.4f}")
print(f"coincidence angle, formula = {theta0:.3f} deg")
print(f"coincidence angle, formula = {np.radians(theta0):.4f} rad")
for b, t in zip((2, 10, 25), found):
    print(f"angle from diagonalization at {b} T = {t:.3f} deg")
print(f"normal field component at coincidence = {B_perp_tesla:.3f} T")
print(f"common splitting = {splitting:.4f} meV")
print(f"common splitting / k_B = {splitting / 1e3 * q_e / k_B:.2f} K")
for t in (0.0, 60.0, 70.0, theta0, 82.0):
    c, s = cyclotron_gap(t, B, m, m) * MEV, spin_gap(t, B) * MEV
    print(f"tilt {t:.2f} deg: cyclotron {c:.3f} meV, spin {s:.3f} meV, "
          f"spin/cyclotron {s / c:.3f}")
print(f"change of ratio per degree at coincidence = {100*log_slope:.1f} %")
print("level steps at coincidence / first step =",
      " ".join(f"{v:.3f}" for v in steps / steps[0]))
print("level steps at 70 deg / first step =",
      " ".join(f"{v:.3f}" for v in steps_70 / steps_70[0]))
print(f"angle for the other valleys (unequal masses) = {theta_other:.2f} deg")
print(f"mean field in the silicon well = {well_field * MVCM:.4f} MV/cm")
print(f"oxide field = {oxide_field * MVCM:.3f} MV/cm")
print(f"mean distance from interface, triangular well = {z_mean * NM:.2f} nm")
print(f"lowest subband energy, triangular well = {E_sub[0] * MEV:.2f} meV")
print(f"gap to next subband, triangular well = {(E_sub[1] - E_sub[0]) * MEV:.2f} meV")
print(f"gap to other valleys, triangular well = {(E_other - E_sub[0]) * MEV:.2f} meV")
print(f"Fermi energy = {E_fermi * MEV:.2f} meV")
print(f"S from sum = {S_sum * NM**2 / MEV:.5f} nm^2/meV")
print(f"S from E0/(9F^2) = {S_closed * NM**2 / MEV:.5f} nm^2/meV")
print(f"triangular-well thickness shift, diagonalization = {shift_thick:.4f} deg")
print(f"triangular-well thickness shift, formula = {theta_thick_formula - theta0:.4f} deg")
print(f"exchange parameter N<V> = {exchange:.4f}")
print(f"enhanced g, formula = {g_enhanced:.3f}")
print(f"enhanced g, unequal Fermi discs = {g * delta_full / bare:.3f}")
print(f"angle with enhanced g = {theta_exchange:.2f} deg")
print(f"exchange shift = {theta_exchange - theta0:.2f} deg")
print(f"shift for free-electron g {g_free:.4f} = "
      f"{coincidence_angle(m, g_free) - theta0:.4f} deg")
print(f"cyclotron frequency times scattering time = {omega_tau:.2f}")
print(f"hbar/tau from mobility = {splitting / omega_tau:.3f} meV")
print(f"k_B T at {temperature:.1f} K = {kT:.3f} meV")
print(f"k_B T at 300 K = {kT * 300 / temperature:.2f} meV")
print(f"valley splitting, rough input = {valley_mev:.1f} meV")
print(f"filling factor at coincidence = {filling:.1f}")
print("tests ok")
```

It prints:

```
in-plane mass 0.19 m_e, normal mass 0.92 m_e, g = 2.0
total field 10.0 T, temperature 1.5 K
electron density 1.0e+12 cm^-2
depletion charge density 1.0e+11 cm^-2
mobility 15000 cm2/Vs
relative permittivity Si 11.7, SiO2 3.9
cos(theta) at coincidence = 0.1900
coincidence angle, formula = 79.047 deg
coincidence angle, formula = 1.3796 rad
angle from diagonalization at 2 T = 79.047 deg
angle from diagonalization at 10 T = 79.047 deg
angle from diagonalization at 25 T = 79.047 deg
normal field component at coincidence = 1.900 T
common splitting = 1.1577 meV
common splitting / k_B = 13.43 K
tilt 0.00 deg: cyclotron 6.093 meV, spin 1.158 meV, spin/cyclotron 0.190
tilt 60.00 deg: cyclotron 3.046 meV, spin 1.158 meV, spin/cyclotron 0.380
tilt 70.00 deg: cyclotron 2.084 meV, spin 1.158 meV, spin/cyclotron 0.556
tilt 79.05 deg: cyclotron 1.158 meV, spin 1.158 meV, spin/cyclotron 1.000
tilt 82.00 deg: cyclotron 0.848 meV, spin 1.158 meV, spin/cyclotron 1.365
change of ratio per degree at coincidence = 9.0 %
level steps at coincidence / first step = 1.000 0.000 0.999 0.001
level steps at 70 deg / first step = 1.000 0.799 1.000 0.798
angle for the other valleys (unequal masses) = 65.29 deg
mean field in the silicon well = 0.0928 MV/cm
oxide field = 0.510 MV/cm
mean distance from interface, triangular well = 2.57 nm
lowest subband energy, triangular well = 35.72 meV
gap to next subband, triangular well = 26.73 meV
gap to other valleys, triangular well = 24.71 meV
Fermi energy = 6.30 meV
S from sum = 0.04608 nm^2/meV
S from E0/(9F^2) = 0.04609 nm^2/meV
triangular-well thickness shift, diagonalization = -0.0452 deg
triangular-well thickness shift, formula = -0.0459 deg
exchange parameter N<V> = 0.2233
enhanced g, formula = 2.575
enhanced g, unequal Fermi discs = 2.575
angle with enhanced g = 75.84 deg
exchange shift = -3.21 deg
shift for free-electron g 2.0023 = -0.0129 deg
cyclotron frequency times scattering time = 2.85
hbar/tau from mobility = 0.406 meV
k_B T at 1.5 K = 0.129 meV
k_B T at 300 K = 25.85 meV
valley splitting, rough input = 0.2 meV
filling factor at coincidence = 21.8
tests ok
```
